# Spacer thickness and tolerances of a 100 GHz acoustic cavity

## Question

A cavity for longitudinal phonons of frequency $f_0=100$ GHz is made from a GaAs spacer (material A) between two identical mirrors. Each mirror contains $N=12$ AlAs layers (material B), separated by GaAs layers. An AlAs layer touches the spacer on each side, and another AlAs layer ends each mirror. Thick GaAs lies outside both mirrors. Every mirror layer is a quarter of its own wavelength thick at $f_0$: 11.825 nm for GaAs and 14.125 nm for AlAs.

Use these rough material values:

| | speed $v$ (m/s) | density $\rho$ (kg/m³) |
|---|---|---|
| GaAs | 4730 | 5317 |
| AlAs | 5650 | 3760 |

Assume linear elasticity, normal incidence, sharp bonded interfaces and, until part (e), no damping. The displacement is $u(z)e^{-i\omega t}$ and the stress is $\sigma=C\,\partial u/\partial z$, with $C=\rho v^2$. The acoustic impedance is $Z=\rho v$, and $p=Z_B/Z_A$. Reflection amplitudes refer to displacement.

## (a) Thickness of the spacer

**Derive the resonance condition for a layer whose ends reflect with phases $\phi_1$ and $\phi_2$. Find the thinnest resonant layer when both phases are 0, when both are $\pi$, and when one is 0 and the other $\pi$. Evaluate the equal-phase result for GaAs, and find the phonon energy.**

**Answer.** Inside the layer the equation of motion is $-\rho\omega^2u=C\,u''$. Its solutions are $e^{\pm ikz}$ with $k=\omega/v$. One crossing of a layer of thickness $d$ adds the phase $kd$. After two crossings and two reflections the wave must return in phase with itself:
$$2kd+\phi_1+\phi_2=2\pi m,\qquad m\ \text{an integer}.$$

If both phases are 0, then $kd=m\pi$. If both are $\pi$, then $kd=(m-1)\pi$. In either case the smallest nonzero thickness has $kd=\pi$. Since $k=2\pi f/v$,
$$d=\frac{v}{2f}=\frac{\lambda}{2}.$$
Thicker layers with $d=2\lambda/2,\,3\lambda/2,\dots$ also resonate.

The two phases have simple mechanical meanings. Put an end at $z=0$ and write $u=e^{ikz}+re^{-ikz}$. A free end has $\sigma\propto 1-r=0$, so $r=1$ and the phase is 0. A clamped end has $u=1+r=0$, so $r=-1$ and the phase is $\pi$. With one end of each kind, $2kd+\pi=2\pi m$, whose smallest positive solution is $kd=\pi/2$, or $d=v/(4f)$. The half-wave rule therefore depends on the ends as well as on the speed. Only the sum $\phi_1+\phi_2$ enters, so equal phases give $\lambda/2$ only when both are 0 or both are $\pi$; "equal-phase" below means these two cases.

For GaAs between equal ends,
$$d=\frac{4730\ \text{m/s}}{2\times10^{11}\ \text{s}^{-1}}=23.65\ \text{nm},$$
or 236.5 Å. To one decimal place this is about 23.7 nm. With one soft and one hard end the thickness would be 11.825 nm.

In atomic units $\hbar=1$ and the phonon energy is $\omega$. At 100 GHz it is 0.4136 meV, which equals $k_BT$ at 4.80 K.

## (b) Phase of the mirrors

**Show that these mirrors meet the equal-phase condition at $f_0$, and find their reflection amplitude. What changes if $p>1$?**

**Answer.** Since $Ck=\rho v^2\omega/v=Z\omega$, a layer containing $u=ae^{ikz}+be^{-ikz}$ has
$$\sigma=i\omega Z\left(ae^{ikz}-be^{-ikz}\right).$$
Define the load $W=\sigma/(i\omega u)$. It is continuous across an interface because $u$ and $\sigma$ are. At the left face of the layer, $z=0$,
$$W_L=Z\frac{a-b}{a+b}.$$
At the right face of a quarter-wave layer, $e^{\pm ikz}=\pm i$, so
$$W_R=Z\frac{ia+ib}{ia-ib}=Z\frac{a+b}{a-b},\qquad W_L=\frac{Z^2}{W_R}.$$

For the right-hand mirror, start in the outer GaAs, where there is only an outgoing wave and $W=Z_A$. The last AlAs layer changes this to $Z_B^2/Z_A=p^2Z_A$. Each further GaAs–AlAs pair changes $W$ to
$$\frac{Z_B^2}{Z_A^2/W}=p^2W.$$
After $N$ AlAs layers the spacer sees $W=p^{2N}Z_A$. At the spacer edge $W=Z_A(1-r)/(1+r)$, and solving for $r$ gives
$$r=\frac{1-p^{2N}}{1+p^{2N}}.$$

Here
$$p=\frac{3760\times5650}{5317\times4730}=0.8447,\qquad p^{24}=0.01742,$$
so $r=0.98258/1.01742=0.9658$. The mirror reflects $r^2=0.933$ of the energy. Because $r$ is positive its phase is 0: the mirror acts as a soft end. By symmetry the other mirror does the same, and the half-wave spacer is correct.

If $p>1$, $r$ is negative and both ends are hard. The spacer is still half a wavelength thick, but its edges are then close to displacement nodes.

The load rule also gives the transmission. A half-wave spacer is two quarter-wave layers, so it leaves $W=p^{2N}Z_A$ unchanged. The first AlAs layer of the left mirror turns this into $p^2Z_A/p^{2N}$, and each further pair multiplies it by $p^2$. After $N$ AlAs layers $W=Z_A$, which matches the outer GaAs. The undamped cavity therefore transmits all the energy at $f_0$, although each mirror alone transmits about 7%. With the mirrors held fixed, an 11.825 nm spacer transmits only 0.0012.

## (c) Where the mode energy lies

**For thick mirrors, $p^{2N}\ll1$, find the fraction $F$ of the mode energy stored in the spacer.**

**Answer.** Let $U_0$ be the displacement amplitude at the spacer edges, where the stress is nearly zero. In the first AlAs layer the displacement falls from $U_0$ to zero, and the stress amplitude at its far side is $\omega Z_BU_0$. The next GaAs layer starts with zero displacement and this stress. Its displacement amplitude $U_1$ obeys $\omega Z_AU_1=\omega Z_BU_0$, so $U_1=pU_0$. It ends at a displacement maximum, and the pattern repeats with amplitude $pU_0$.

In a quarter-wave layer of thickness $v/(4f)$ and amplitude $U$, the time-averaged kinetic energy per area is
$$\frac{\rho\omega^2U^2}{4}\int_0^{v/4f}\cos^2(kz)\,dz=\frac{\rho\omega^2U^2}{4}\,\frac{v}{8f}=\frac{\omega^2ZU^2}{32f}.$$
The elastic energy is equal to it, because $Ck^2=\rho\omega^2$ and $\sin^2$ has the same integral. The total is $\omega^2ZU^2/(16f)$.

Apart from the common factor $\omega^2/(16f)$, the spacer holds $2Z_AU_0^2$. Each mirror holds
$$U_0^2\sum_{j=0}^{\infty}p^{2j}(Z_B+p^2Z_A)=Z_AU_0^2\frac{p+p^2}{1-p^2}=Z_AU_0^2\frac{p}{1-p}.$$
Adding the spacer and two mirrors gives $2Z_AU_0^2/(1-p)$. Hence
$$F=1-p=0.1553.$$
About 84% of the energy lies in the mirrors. If $p$ approaches 1 while $N$ grows so that $p^{2N}$ stays small, the mode spreads over more and more layers and the spacer share tends to zero. At fixed $N=12$ the formula fails in this limit, and the share levels off at 2 of the 48 quarter-wave lengths, about 0.042.

## (d) Errors of thickness

**Find the frequency shift when the spacer alone is stretched by a small fraction $\varepsilon$. Apply it to a spacer made of whole monolayers, each roughly 0.2825 nm thick. Compare this with a 1% thickness error common to all layers.**

**Answer.** Multiply the equation of motion by $u$ and integrate by parts. For a mode that dies away in thick mirrors the boundary terms vanish, and
$$\omega^2=\frac{V}{K},\qquad V=\int C(u')^2dz,\qquad K=\int\rho u^2dz.$$
A small change $\delta u$ of the mode shape gives
$$\delta V=2\int Cu'\,\delta u'\,dz=-2\int(Cu')'\,\delta u\,dz=2\omega^2\int\rho u\,\delta u\,dz=\omega^2\delta K.$$
Then $\delta(\omega^2)=(\delta V-\omega^2\delta K)/K=0$, so to first order the old shape may be used, stretched with the spacer.

Stretching multiplies the spacer part of $K$ by $1+\varepsilon$. In $V$ the squared slope gains $(1+\varepsilon)^{-2}$ and the length gains $1+\varepsilon$, so the spacer part is multiplied by $(1+\varepsilon)^{-1}\approx1-\varepsilon$. The spacer holds the fraction $F$ of both integrals, so
$$2\frac{\delta f}{f}=-F\varepsilon-F\varepsilon,\qquad\frac{\delta f}{f}=-(1-p)\,\varepsilon.$$

The ideal spacer is $23.65/0.2825=83.72$ monolayers thick. Rounding to 84 gives 23.73 nm and $\varepsilon=0.338\%$. The predicted shift is
$$-0.1553\times0.00338\times100\ \text{GHz}=-0.0525\ \text{GHz}.$$
The full wave calculation for $N=12$ gives $-0.0542$ GHz, about 3% more in size than the thick-mirror formula. With 24 AlAs layers per mirror the calculated ratio of $\delta f/f$ to $\varepsilon$ is $-0.1554$, in agreement with $-(1-p)$. A bare plate has $F=1$ and would shift by $-0.337$ GHz.

If every layer is 1% thicker, each phase $2\pi ft/v$, with $t$ the layer thickness, returns to its design value at $f=f_0/1.01$. The shift is $-0.990$ GHz. The mirrors no longer hold the frequency in place, because they are mistuned by the same fraction.

## (e) Linewidth and damping

**Estimate the quality factor of the undamped cavity. Then include a phonon energy lifetime $\tau=1$ ns, taken as a round assumption, and judge the errors of part (d).**

**Answer.** At the outer face of a mirror the stress amplitude is $\omega Z_Bp^{N-1}U_0$. The outgoing wave in GaAs has stress $\omega Z_Au_t$, so its displacement amplitude is $u_t=p^NU_0$. This displacement is a quarter period out of step with the main standing wave. Followed inwards it shrinks by $p$ per pair, so its energy is a correction of relative order $p^{2N}$ and is dropped.

A travelling wave carries power $\tfrac12Z\omega^2u_t^2$ per area. The two sides together lose
$$P=Z_A\omega^2p^{2N}U_0^2,$$
while part (c) gives the stored energy
$$E=\frac{\omega^2Z_AU_0^2}{8f(1-p)}.$$
Therefore
$$Q=\frac{2\pi fE}{P}=\frac{\pi}{4(1-p)p^{2N}}\approx290.$$
The full transmission curve gives $Q=281$ and a full width at half maximum $\Gamma_0=0.356$ GHz. The estimate is about 3% high relative to this value.

Damping adds the energy loss rate $1/\tau$ to the leakage rate $2\pi\Gamma_0$. The added linewidth is
$$\Gamma_a=\frac{1}{2\pi\tau}=0.159\ \text{GHz},$$
and the sum is 0.515 GHz. The wave calculation with damping gives 0.517 GHz. For a fixed drive at resonance, the mode amplitude is inversely proportional to the total loss rate. The transmitted energy goes as its square and is 1 without damping, so
$$T_{\max}=\left(\frac{\Gamma_0}{\Gamma_0+\Gamma_a}\right)^2=0.478.$$
The wave calculation gives 0.465.

Rounding the spacer alone is harmless here: its shift is well inside the linewidth, and the undamped cavity still transmits 0.915 at 100 GHz. Rounding the GaAs mirror layers as well, from 41.86 to 42 monolayers, matters more. By the sums of part (c), all the GaAs together holds the fraction $1/(1+p)=0.542$ of the energy, so the shift grows to about $-0.18$ GHz and the undamped transmission at 100 GHz falls to about 0.48. The AlAs layers come out at exactly 50 monolayers only because the same rough monolayer value is used. These rounding shifts are sensitive to that value. With 0.28266 nm for GaAs and about 0.2834 nm for AlAs strained on GaAs, and the same speeds, the shift is $-0.064$ GHz for the spacer alone, $-0.22$ GHz for all the GaAs, and $-0.36$ GHz, a full linewidth, when the AlAs is rounded to 50 monolayers as well; the transmission at 100 GHz is then about 0.19. The common 1% error is not harmless. It moves the resonance by 2.8 undamped linewidths, and the transmission at 100 GHz falls to 0.033.

**Relation to real cavities.** GaAs/AlAs multilayers with layers of this thickness can be grown by molecular beam epitaxy, and the GaAs speed used is typical of the [001] direction. The assumption to watch is that thicknesses and speeds are perfectly known. A 1% error in the GaAs speed changes the required half-wave thickness by 0.24 nm, nearly one monolayer, and a 1% growth error common to all layers costs about 1 GHz. The lifetime depends on temperature and material quality, so the damped linewidth is an illustration. The dispersion caused by the discrete lattice matters much less: a free chain of 84 equal masses, one for each monolayer (a Ga plane and an As plane taken together), has its lowest resonance $5.8\times10^{-5}$ below the continuum value, relative to that value, or about 0.006 GHz. A chain that resolves the Ga and As planes separately, with springs between nearest planes, gives $1.5\times10^{-5}$, so only the order of magnitude of this figure is meaningful. Rough interfaces and oblique waves are left out. A sample with a free surface close to one mirror would need its own calculation of linewidth and transmission. The numerical output lists the main values.

## Computed results

```
frequency: 100 GHz
GaAs speed, rough: 4730 m/s
AlAs speed, rough: 5650 m/s
GaAs density, rough: 5317 kg/m3
AlAs density, rough: 3760 kg/m3
wavelength in GaAs: 47.30 nm
half-wave thickness: 23.65 nm
half-wave thickness, converted: 236.5 angstrom
best spacer from transmission: 23.650 nm
free plate, finite elements: 100.00 GHz
clamped plate, finite elements: 100.00 GHz
mixed plate, same thickness: 50.00 GHz
quarter-wave thickness, mixed ends: 11.825 nm
phonon energy: 0.4136 meV
phonon energy over k_B: 4.80 K
AlAs layers per mirror: 12 (count)
GaAs mirror layer: 11.825 nm
AlAs mirror layer: 14.125 nm
impedance ratio p: 0.8447 (no unit)
p to the power 2N: 0.01742 (no unit)
mirror amplitude r: 0.9658 (no unit)
mirror energy reflection: 0.9327 (no unit)
peak transmission, no damping: 1.0000 (no unit)
transmission, quarter-wave spacer: 1.21e-03 (no unit)
energy share, integrated: 0.1553 (no unit)
energy share, 1-p: 0.1553 (no unit)
df/f per dd/d, thick mirrors: -0.1554 (no unit)
linewidth, full transmission: 0.3562 GHz
Q, full transmission: 280.8 (no unit)
Q, thick-mirror formula: 290.4 (no unit)
monolayer thickness, rough: 0.2825 nm
half-wave spacer in monolayers: 83.72 (count)
whole monolayers: 84 (count)
rounded spacer: 23.730 nm
rounding error: 0.338 percent
shift by rounding, bare plate: -0.3371 GHz
shift by rounding, Bragg cavity: -0.0542 GHz
shift by rounding, formula: -0.0525 GHz
transmission at 100 GHz, rounded: 0.9149 (no unit)
shift, all layers 1% thicker: -0.9901 GHz
transmission at 100 GHz, then: 0.0331 (no unit)
assumed phonon lifetime: 1.0 ns
linewidth from damping alone: 0.1592 GHz
linewidth with damping: 0.5171 GHz
sum of the two linewidths: 0.5153 GHz
peak transmission with damping: 0.4647 (no unit)
peak transmission, formula: 0.4777 (no unit)
relative shift by dispersion: -5.83e-05 (no unit)
```
